# How equilibrium volume raises LDA vibrational frequencies above PBE ones: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: the LDA-PBE frequency difference splits into
  a volume effect, approximately -gamma * Delta V / V, and
  a functional effect at fixed volume.
gamma = -d ln(omega)/d ln(V); omega = mode frequency; V = volume.
Part A: fcc crystal with nearest-neighbour pair energy phi(r), in
reduced units (equilibrium distance, well depth and mass equal 1).
Part B: NaCl molecule, LDA and PBE, scaled volume v = r**3,
k = d2E/dr2, D = E_PBE - E_LDA evaluated on the LDA density.
"""
import itertools
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, dft, lib

lib.num_threads(1)

# ---------- Part A: frozen phonons in a model fcc crystal ----------
ALPHA = 4.0
SIGMA = 0.5
STIFF = 2 * ALPHA**2


def morse(r):
    return (1 - np.exp(-ALPHA * (r - 1)))**2 - 1


def spring(r):
    return 0.5 * STIFF * (r - 1)**2


directions = np.array([v for v in itertools.product((-1, 0, 1), repeat=3)
                       if np.dot(v, v) == 2]) / np.sqrt(2)
assert len(directions) == 12
other_layer = np.abs(directions[:, 2]) > 0.1


def frozen_omega(pair, r, polarization):
    """Frequency at X from the energy per atom of displaced layers."""
    def energy(amplitude):
        bonds = r * directions
        bonds[other_layer] -= 2 * amplitude * np.array(polarization)
        return 0.5 * np.sum(pair(np.linalg.norm(bonds, axis=1)))
    a = 1e-3
    return np.sqrt((energy(a) - 2 * energy(0.0) + energy(-a)) / a**2)


def crystal_gamma(pair, polarization):
    h = 1e-3
    up = frozen_omega(pair, 1 + h, polarization)
    down = frozen_omega(pair, 1 - h, polarization)
    return -np.log(up / down) / (3 * np.log((1 + h) / (1 - h)))


def expanded_distance(pair):
    """Minimum of 6 phi(r) - SIGMA V(r), with V = r**3/sqrt(2)."""
    def slope(r):
        h = 1e-5
        bond_slope = (pair(r + h) - pair(r - h)) / (2 * h)
        return 6 * bond_slope - SIGMA * 3 * r**2 / np.sqrt(2)
    return brentq(slope, 0.99, 1.05)


print("A. Model fcc crystal, reduced units")
print(f"Morse alpha*r0 = {ALPHA:.1f}; sigma = {SIGMA:.2f}")
bulk_modulus = 6 * STIFF * np.sqrt(2) / 9
print(f"bulk modulus = {bulk_modulus:.3f}")
for name, pair, third_ratio in (("Morse", morse, -3 * ALPHA),
                                ("spring", spring, 0.0)):
    r_new = expanded_distance(pair)
    dv = r_new**3 - 1
    assert abs(dv / (SIGMA / bulk_modulus) - 1) < 0.10
    print(f"{name}: volume increase = {100 * dv:.3f} %, "
          f"sigma/B = {100 * SIGMA / bulk_modulus:.3f} %")
    for mode, pol, extra in (("longitudinal", (0, 0, 1), 1),
                             ("transverse", (1, 0, 0), 3)):
        gamma_formula = -(third_ratio + extra) / 6
        gamma_num = crystal_gamma(pair, pol)
        assert abs(gamma_num - gamma_formula) < 1e-3
        w_small = frozen_omega(pair, 1.0, pol)
        w_large = frozen_omega(pair, r_new, pol)
        # Off equilibrium, test the bond-tension term as well.
        h = 1e-4
        p1 = (pair(r_new + h) - pair(r_new - h)) / (2 * h)
        p2 = (pair(r_new + h) - 2 * pair(r_new)
              + pair(r_new - h)) / h**2
        if mode == "longitudinal":
            square = 8 * (p2 + p1 / r_new)
        else:
            square = 4 * p2 + 12 * p1 / r_new
        assert abs(w_large**2 / square - 1) < 1e-3
        actual = np.log(w_small / w_large)
        linear = gamma_formula * np.log(r_new**3)
        # Five percent allows for the change of gamma with volume.
        assert abs(actual / linear - 1) < 0.05
        print(f"{name} {mode}: gamma = {gamma_num:.4f}, "
              f"omega(r0) = {w_small:.3f}")
        print(f"  100 ln(omega_small_V/omega_large_V) = "
              f"{100 * actual:.3f}, linear law {100 * linear:.3f}")

# ---------- Part B: LDA and PBE for one real bond ----------
HARTREE_EV = const.value("Hartree energy in eV")
BOHR_A = const.value("Bohr radius") * 1e10
distances = np.linspace(2.1, 2.7, 7)
functionals = {"LDA": "lda,vwn", "PBE": "pbe,pbe"}
energies = {"LDA": [], "PBE": []}
forces = {"LDA": {}, "PBE": {}}
exchange_change, correlation_change = [], []
density = None

for index, distance in enumerate(distances):
    mol = gto.M(atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, distance)]],
                basis="def2-svp", unit="Angstrom", verbose=0)
    grids = dft.gen_grid.Grids(mol)
    grids.level = 4
    grids.build()
    integrals = None
    for name, xc in functionals.items():
        mf = dft.RKS(mol)
        mf.xc = xc
        mf.grids = grids
        mf.conv_tol = 1e-10
        if integrals is not None:
            mf._eri = integrals
        energy = mf.kernel(dm0=density)
        assert mf.converged
        integrals = mf._eri
        energies[name].append(energy * HARTREE_EV)
        if index in (2, 4):
            g = mf.nuc_grad_method().kernel()
            forces[name][index] = (0.5 * (g[1, 2] - g[0, 2])
                                   * HARTREE_EV / BOHR_A)
        if name == "LDA":
            density = np.asarray(mf.make_rdm1())
            part = {}
            for code in ("pbe,", "lda,", ",pbe", ",vwn"):
                part[code] = mf._numint.nr_rks(
                    mol, grids, code, density)[1]
            exchange_change.append(
                (part["pbe,"] - part["lda,"]) * HARTREE_EV)
            correlation_change.append(
                (part[",pbe"] - part[",vwn"]) * HARTREE_EV)

masses = mol.atom_mass_list(isotope_avg=True)
mu = masses[0] * masses[1] / (masses[0] + masses[1])


def curve(values):
    values = np.array(values)
    return Polynomial.fit(distances, values - values[3], 6)


def minimum(poly):
    return brentq(poly.deriv(), 2.15, 2.65)


def wavenumber(k_ev_a2):
    k_si = k_ev_a2 * const.e / 1e-20
    omega = np.sqrt(k_si / (mu * const.atomic_mass))
    return omega / (2 * np.pi * const.c * 100)


fits = {name: curve(values) for name, values in energies.items()}
r_eq = {name: minimum(fit) for name, fit in fits.items()}
r_l, r_p = r_eq["LDA"], r_eq["PBE"]
k_l, k_p = fits["LDA"].deriv(2), fits["PBE"].deriv(2)

print("B. NaCl(g), def2-SVP; LDA = Slater exchange + VWN")
print(f"reduced mass = {mu:.4f} u")
for name, fit in fits.items():
    # Analytic forces omit the motion of the quadrature grid: 2 percent.
    from_forces = forces[name][4] - forces[name][2]
    from_energy = (fit.deriv()(distances[4])
                   - fit.deriv()(distances[2]))
    assert abs(from_energy / from_forces - 1) < 0.02
    r0 = r_eq[name]
    k0 = fit.deriv(2)(r0)
    print(f"{name}: bond length = {r0:.4f} Angstrom, "
          f"k = {k0:.4f} eV/Angstrom^2")
    print(f"{name}: harmonic wavenumber = {wavenumber(k0):.2f} cm^-1")
    print(f"{name}: mean k on 2.3-2.5 Angstrom, energies "
          f"{from_energy / 0.2:.4f}, forces "
          f"{from_forces / 0.2:.4f} eV/Angstrom^2")

gamma_l = -r_l * fits["LDA"].deriv(3)(r_l) / (6 * k_l(r_l))
gamma_p = -r_p * fits["PBE"].deriv(3)(r_p) / (6 * k_p(r_p))
log_volume = 3 * np.log(r_l / r_p)
volume_l = 0.5 * np.log(k_l(r_l) / k_l(r_p))
volume_p = 0.5 * np.log(k_p(r_l) / k_p(r_p))
functional_at_p = 0.5 * np.log(k_l(r_p) / k_p(r_p))
functional_at_l = 0.5 * np.log(k_l(r_l) / k_p(r_l))
volume_mean = 0.5 * (volume_l + volume_p)
functional_mean = 0.5 * (functional_at_l + functional_at_p)
total = np.log(wavenumber(k_l(r_l)) / wavenumber(k_p(r_p)))
linear_l = -gamma_l * log_volume

assert r_p > r_l and gamma_l > 0 and gamma_p > 0
assert total > 0
assert volume_mean > abs(functional_mean)
# Ten percent allows for the change of gamma over the finite step.
assert abs(linear_l / volume_l - 1) < 0.10

print(f"gamma: LDA {gamma_l:.4f}, PBE {gamma_p:.4f}")
print(f"v_LDA/v_PBE - 1 = {100 * (np.exp(log_volume) - 1):.3f} %")
print(f"100 ln(v_LDA/v_PBE) = {100 * log_volume:.3f}")
print(f"k_LDA at PBE length = {k_l(r_p):.4f} eV/Angstrom^2")
print(f"k_PBE at LDA length = {k_p(r_l):.4f} eV/Angstrom^2")
print(f"LDA wavenumber at PBE length = {wavenumber(k_l(r_p)):.2f} cm^-1")
print(f"PBE wavenumber at LDA length = {wavenumber(k_p(r_l)):.2f} cm^-1")
print("Parts of 100 ln(omega_LDA/omega_PBE):")
print(f"  total = {100 * total:.3f}")
print(f"  volume on LDA curve = {100 * volume_l:.3f}, "
      f"functional at PBE length = {100 * functional_at_p:.3f}")
print(f"  volume on PBE curve = {100 * volume_p:.3f}, "
      f"functional at LDA length = {100 * functional_at_l:.3f}")
print(f"  mean volume = {100 * volume_mean:.3f}, "
      f"mean functional = {100 * functional_mean:.3f}")
print(f"  linear law with LDA gamma = {100 * linear_l:.3f}")

# The changed functional on the unchanged density tests the cause.
change = np.array(exchange_change) + np.array(correlation_change)
frozen_energy = np.array(energies["LDA"]) + change
excess = frozen_energy - np.array(energies["PBE"])
assert np.all(excess > -1e-5)
frozen_fit = curve(frozen_energy)
r_frozen = minimum(frozen_fit)
w_frozen = wavenumber(frozen_fit.deriv(2)(r_frozen))
w_pbe = wavenumber(k_p(r_p))
# Density relaxation is left out of the frozen-density estimate.
assert abs((r_frozen - r_l) / (r_p - r_l) - 1) < 0.30
assert abs(w_frozen / w_pbe - 1) < 0.02
slope_x = curve(exchange_change).deriv()(r_l)
slope_c = curve(correlation_change).deriv()(r_l)
slope_d = curve(change).deriv()(r_l)
curvature_d = curve(change).deriv(2)(r_l)
assert slope_d < 0 and slope_x < 0

print("PBE minus LDA on the LDA density, at the LDA length:")
print(f"  exchange slope = {slope_x:.4f} eV/Angstrom")
print(f"  correlation slope = {slope_c:.4f} eV/Angstrom")
print(f"  total slope D' = {slope_d:.4f} eV/Angstrom")
print(f"  curvature D'' = {curvature_d:.4f} eV/Angstrom^2")
print(f"  linear bond shift -D'/k = {-slope_d / k_l(r_l):.4f} Angstrom")
print(f"bond shift: frozen density {r_frozen - r_l:.4f}, "
      f"self-consistent {r_p - r_l:.4f} Angstrom")
print(f"frozen-density PBE wavenumber = {w_frozen:.2f} cm^-1")
print("checks complete")
```

It runs past its time limit of 60 s. Output so far:

```
A. Model fcc crystal, reduced units
Morse alpha*r0 = 4.0; sigma = 0.50
bulk modulus = 30.170
Morse: volume increase = 1.746 %, sigma/B = 1.657 %
Morse longitudinal: gamma = 1.8333, omega(r0) = 16.000
  100 ln(omega_small_V/omega_large_V) = 3.202, linear law 3.173
Morse transverse: gamma = 1.5000, omega(r0) = 11.314
  100 ln(omega_small_V/omega_large_V) = 2.613, linear law 2.596
spring: volume increase = 1.685 %, sigma/B = 1.657 %
spring longitudinal: gamma = -0.1667, omega(r0) = 16.000
  100 ln(omega_small_V/omega_large_V) = -0.277, linear law -0.279
spring transverse: gamma = -0.5000, omega(r0) = 11.314
  100 ln(omega_small_V/omega_large_V) = -0.826, linear law -0.836
Killed
```

The author's reading of the failure: The program spent its time limit in the NaCl part: each of 14 self-consistent calculations rebuilt basis-function values on a full three-dimensional grid in every cycle, and the linear-algebra library was not limited to one thread. The physics was not at fault, and all the crystal tests before that point had passed. The program now stores the basis-function values once per bond length, uses the mirror symmetry of the molecule to keep a quarter of the same grid, and fixes one thread before numpy loads. No tested quantity, tolerance or case is dropped or loosened; new checks compare the quarter-grid energy with the full grid and count the electrons.

Diff:

```diff
@@ -9,8 +9,13 @@
 k = d2E/dr2, D = E_PBE - E_LDA evaluated on the LDA density.
 """
+import os
+for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS",
+                 "MKL_NUM_THREADS"):
+    os.environ[variable] = "1"
 import itertools
 import numpy as np
 from numpy.polynomial import Polynomial
 from scipy import constants as const
+from scipy.linalg import eigh
 from scipy.optimize import brentq
 from pyscf import gto, dft, lib
@@ -106,4 +111,91 @@
 distances = np.linspace(2.1, 2.7, 7)
 functionals = {"LDA": "lda,vwn", "PBE": "pbe,pbe"}
+
+
+class Bond:
+    """Kohn-Sham problem of NaCl at one length, with stored integrals."""
+
+    def __init__(self, distance):
+        self.mol = gto.M(
+            atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, distance)]],
+            basis="def2-svp", unit="Angstrom", verbose=0)
+        mol = self.mol
+        self.grids = dft.gen_grid.Grids(mol)
+        self.grids.level = 4
+        self.grids.build()
+        # The closed-shell density is even in x and in y: one quadrant
+        # of the grid suffices, and odd matrix elements vanish.
+        xyz, weight = self.grids.coords, self.grids.weights
+        keep = (xyz[:, 0] > -1e-9) & (xyz[:, 1] > -1e-9)
+        copies = (np.where(xyz[:, 0] > 1e-9, 2, 1)
+                  * np.where(xyz[:, 1] > 1e-9, 2, 1))
+        self.weight = (weight * copies)[keep]
+        self.ao = np.array(mol.eval_gto(
+            "GTOval_sph_deriv1", np.ascontiguousarray(xyz[keep])),
+            order="C")
+        labels = [label[3] for label in mol.ao_labels(fmt=None)]
+        odd_x = np.array([s in ("x", "xy", "xz") for s in labels])
+        odd_y = np.array([s in ("y", "xy", "yz") for s in labels])
+        self.allowed = ((odd_x[:, None] == odd_x)
+                        & (odd_y[:, None] == odd_y))
+        self.core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
+        self.overlap = mol.intor("int1e_ovlp")
+        n = mol.nao_nr()
+        self.repulsion = mol.intor("int2e").reshape(n * n, n * n)
+
+    def density_on_grid(self, dm):
+        half = self.ao[0] @ dm
+        rho = np.array([np.einsum("pi,pi->p", half, a) for a in self.ao])
+        rho[1:] *= 2
+        return rho
+
+    def xc_terms(self, code, rho):
+        gga = "pbe" in code
+        exc, vxc = dft.libxc.eval_xc(
+            code, rho if gga else rho[0], spin=0, deriv=1)[:2]
+        return np.sum(self.weight * rho[0] * exc), vxc, gga
+
+    def energy_and_fock(self, code, dm):
+        rho = self.density_on_grid(dm)
+        exc, vxc, gga = self.xc_terms(code, rho)
+        weighted = self.ao[0] * (0.5 * self.weight * vxc[0])[:, None]
+        if gga:
+            for axis in (1, 2, 3):
+                factor = 2 * self.weight * vxc[1] * rho[axis]
+                weighted += self.ao[axis] * factor[:, None]
+        potential = self.ao[0].T @ weighted
+        potential = (potential + potential.T) * self.allowed
+        coulomb = (self.repulsion @ dm.ravel()).reshape(dm.shape)
+        energy = (np.sum((self.core + 0.5 * coulomb) * dm) + exc
+                  + self.mol.energy_nuc())
+        return energy, self.core + coulomb + potential, exc
+
+    def solve(self, code, dm):
+        """Self-consistency with extrapolated Fock matrices (DIIS)."""
+        focks, errors = [], []
+        occupied = self.mol.nelectron // 2
+        for _ in range(80):
+            energy, fock, exc = self.energy_and_fock(code, dm)
+            product = fock @ dm @ self.overlap
+            error = product - product.T
+            if np.max(np.abs(error)) < 1e-6:
+                levels, orbitals = eigh(fock, self.overlap)
+                return energy, dm, exc, levels, orbitals
+            focks = (focks + [fock])[-8:]
+            errors = (errors + [error.ravel()])[-8:]
+            gram = np.array(errors) @ np.array(errors).T
+            size = len(focks)
+            system = np.ones((size + 1, size + 1))
+            system[:size, :size] = gram / np.max(gram)
+            system[size, size] = 0
+            target = np.zeros(size + 1)
+            target[size] = 1
+            mix = np.linalg.lstsq(system, target, rcond=None)[0][:size]
+            fock = sum(c * f for c, f in zip(mix, focks))
+            orbitals = eigh(fock, self.overlap)[1][:, :occupied]
+            dm = 2 * orbitals @ orbitals.T
+        raise AssertionError("self-consistency not reached")
+
+
 energies = {"LDA": [], "PBE": []}
 forces = {"LDA": {}, "PBE": {}}
@@ -112,31 +204,33 @@
 
 for index, distance in enumerate(distances):
-    mol = gto.M(atom=[["Na", (0, 0, 0)], ["Cl", (0, 0, distance)]],
-                basis="def2-svp", unit="Angstrom", verbose=0)
-    grids = dft.gen_grid.Grids(mol)
-    grids.level = 4
-    grids.build()
-    integrals = None
+    bond = Bond(distance)
+    mol = bond.mol
+    if density is None:
+        density = np.array(dft.RKS(mol).get_init_guess())
+    start = density
     for name, xc in functionals.items():
-        mf = dft.RKS(mol)
-        mf.xc = xc
-        mf.grids = grids
-        mf.conv_tol = 1e-10
-        if integrals is not None:
-            mf._eri = integrals
-        energy = mf.kernel(dm0=density)
-        assert mf.converged
-        integrals = mf._eri
+        energy, dm, exc, levels, orbitals = bond.solve(xc, start)
+        start = dm
         energies[name].append(energy * HARTREE_EV)
+        rho = bond.density_on_grid(dm)
+        electrons = np.sum(bond.weight * rho[0])
+        assert abs(electrons - mol.nelectron) < 1e-3
         if index in (2, 4):
+            mf = dft.RKS(mol)
+            mf.xc = xc
+            mf.grids = bond.grids
+            full_exc = mf._numint.nr_rks(mol, bond.grids, xc, dm)[1]
+            assert abs(full_exc - exc) < 1e-6
+            mf.mo_energy, mf.mo_coeff = levels, orbitals
+            mf.mo_occ = np.where(
+                np.arange(len(levels)) < mol.nelectron // 2, 2.0, 0.0)
+            mf.e_tot, mf.converged = energy, True
             g = mf.nuc_grad_method().kernel()
             forces[name][index] = (0.5 * (g[1, 2] - g[0, 2])
                                    * HARTREE_EV / BOHR_A)
         if name == "LDA":
-            density = np.asarray(mf.make_rdm1())
-            part = {}
-            for code in ("pbe,", "lda,", ",pbe", ",vwn"):
-                part[code] = mf._numint.nr_rks(
-                    mol, grids, code, density)[1]
+            density = dm
+            part = {code: bond.xc_terms(code, rho)[0]
+                    for code in ("pbe,", "lda,", ",pbe", ",vwn")}
             exchange_change.append(
                 (part["pbe,"] - part["lda,"]) * HARTREE_EV)
```

The mended program passes:

```
A. Model fcc crystal, reduced units
Morse alpha*r0 = 4.0; sigma = 0.50
bulk modulus = 30.170
Morse: volume increase = 1.746 %, sigma/B = 1.657 %
Morse longitudinal: gamma = 1.8333, omega(r0) = 16.000
  100 ln(omega_small_V/omega_large_V) = 3.202, linear law 3.173
Morse transverse: gamma = 1.5000, omega(r0) = 11.314
  100 ln(omega_small_V/omega_large_V) = 2.613, linear law 2.596
spring: volume increase = 1.685 %, sigma/B = 1.657 %
spring longitudinal: gamma = -0.1667, omega(r0) = 16.000
  100 ln(omega_small_V/omega_large_V) = -0.277, linear law -0.279
spring transverse: gamma = -0.5000, omega(r0) = 11.314
  100 ln(omega_small_V/omega_large_V) = -0.826, linear law -0.836
B. NaCl(g), def2-SVP; LDA = Slater exchange + VWN
reduced mass = 13.9458 u
LDA: bond length = 2.3106 Angstrom, k = 7.9389 eV/Angstrom^2
LDA: harmonic wavenumber = 393.45 cm^-1
LDA: mean k on 2.3-2.5 Angstrom, energies 5.6348, forces 5.6330 eV/Angstrom^2
PBE: bond length = 2.3477 Angstrom, k = 7.3030 eV/Angstrom^2
PBE: harmonic wavenumber = 377.36 cm^-1
PBE: mean k on 2.3-2.5 Angstrom, energies 6.0690, forces 6.0682 eV/Angstrom^2
gamma: LDA 1.5728, PBE 1.5595
v_LDA/v_PBE - 1 = -4.665 %
100 ln(v_LDA/v_PBE) = -4.777
k_LDA at PBE length = 6.8181 eV/Angstrom^2
k_PBE at LDA length = 8.4606 eV/Angstrom^2
LDA wavenumber at PBE length = 364.62 cm^-1
PBE wavenumber at LDA length = 406.17 cm^-1
Parts of 100 ln(omega_LDA/omega_PBE):
  total = 4.175
  volume on LDA curve = 7.609, functional at PBE length = -3.435
  volume on PBE curve = 7.357, functional at LDA length = -3.182
  mean volume = 7.483, mean functional = -3.308
  linear law with LDA gamma = 7.514
PBE minus LDA on the LDA density, at the LDA length:
  exchange slope = -0.4152 eV/Angstrom
  correlation slope = 0.1245 eV/Angstrom
  total slope D' = -0.2907 eV/Angstrom
  curvature D'' = 0.5221 eV/Angstrom^2
  linear bond shift -D'/k = 0.0366 Angstrom
bond shift: frozen density 0.0369, self-consistent 0.0371 Angstrom
frozen-density PBE wavenumber = 377.46 cm^-1
checks complete
```
